# Clenshaw summation of a spherical harmonic series at one point: a program that tests the result

```python
"""Clenshaw summation of f = sum c_lm Y_lm at one point, and its rounding error.

Result under test: for each m >= 0 the sum S_m = sum_l c_l p_l equals p_m u_m,
where u_l = c_l + a_(l+1) x u_(l+1) - b_(l+2) u_(l+2), run downwards in l.
p_l: normalized associated Legendre function of order m (Condon-Shortley phase),
x = cos(theta), a_l and b_l: coefficients of p_l = a_l x p_(l-1) - b_l p_(l-2).
Residuals eps_l of the backward run give the error sum eps_l p_l;
residuals delta_l of the forward run for p give the error sum delta_l u_l.
The reference is the polynomial definition summed in high precision.
"""
import cmath
import math
from functools import lru_cache
import numpy as np
from mpmath import mp
from numpy.polynomial import Polynomial
from scipy.special import spherical_jn

mp.dps = 100
ROUNDOFF = 2.0 ** -53
SHIFT = 400
BIG, SMALL = 2.0 ** SHIFT, 2.0 ** -SHIFT


@lru_cache(maxsize=None)
def coef(l, m):
    """Recurrence coefficients a_l, b_l in double precision."""
    d = l * l - m * m
    a = math.sqrt((4 * l * l - 1) / d)
    b = math.sqrt((2 * l + 1) * ((l - 1) ** 2 - m * m) / ((2 * l - 3) * d))
    return a, b


def coef_mp(l, m):
    """The same coefficients in high precision."""
    d = l * l - m * m
    a = mp.sqrt(mp.mpf(4 * l * l - 1) / d)
    b = mp.sqrt(mp.mpf((2 * l + 1) * ((l - 1) ** 2 - m * m)) / ((2 * l - 3) * d))
    return a, b


def seeds(lmax, s):
    """p_m^m for m = 0..lmax as (mantissa, binary exponent); s = sin(theta)."""
    p, e = math.sqrt(1 / (4 * math.pi)), 0
    out = [(p, e)]
    for m in range(1, lmax + 1):
        p *= -math.sqrt((2 * m + 1) / (2 * m)) * s
        if 0 < abs(p) < SMALL:
            p, e = p * BIG, e - SHIFT
        out.append((p, e))
    return out


def clenshaw(c, m, x):
    """Backward recurrence with scaling; u_m = returned number * 2**exponent."""
    u1 = u2 = 0.0
    e, weight = 0, 1.0
    for l in range(m + len(c) - 1, m - 1, -1):
        a, b = coef(l + 1, m)[0], coef(l + 2, m)[1]
        u1, u2 = (a * x * u1 - b * u2) + c[l - m] * weight, u1
        if abs(u1) > BIG:
            u1, u2 = u1 * SMALL, u2 * SMALL
            e, weight = e + SHIFT, weight * SMALL
    return u1, e


def backward_list(c, m, x, cf=coef):
    """All u_l for l = m..L, then two zeros, without scaling."""
    u = [0.0] * (len(c) + 2)
    for k in range(len(c) - 1, -1, -1):
        a, b = cf(m + k + 1, m)[0], cf(m + k + 2, m)[1]
        u[k] = (a * x * u[k + 1] - b * u[k + 2]) + c[k]
    return u


def forward_list(n, m, x, start):
    """p_l for l = m..m+n-1 by forward recurrence."""
    p, before = [start], 0.0
    for l in range(m + 1, m + n):
        a, b = coef(l, m)
        new = a * x * p[-1] - b * before
        before = p[-1]
        p.append(new)
    return p


def sum_clenshaw(c, m, x, seed):
    u, e = clenshaw(c, m, x)
    return seed[0] * u * 2.0 ** (e + seed[1])


def sum_explicit(c, m, x, seed):
    total = 0.0
    for ck, pk in zip(c, forward_list(len(c), m, x, seed[0] * 2.0 ** seed[1])):
        total += ck * pk
    return total


def evaluate(c, lmax, theta, phi, inner):
    """Whole series; c[m] lists c_lm for l = |m|..lmax."""
    x, start = math.cos(theta), seeds(lmax, math.sin(theta))
    total = 0j
    for m in range(-lmax, lmax + 1):
        n = abs(m)
        sign = -1 if (m < 0 and n % 2) else 1
        total += sign * inner(c[m], n, x, start[n]) * cmath.exp(1j * (m * phi))
    return total


def definition(l, m, theta):
    """Normalized p_l^m from its finite polynomial in sin^2(theta/2)."""
    theta = mp.mpf(theta)
    z = mp.sin(theta / 2) ** 2
    term = total = mp.mpf(1)
    for k in range(l - m):
        term = term * z * (-(l - m - k) * (l + m + 1 + k)) / ((m + 1 + k) * (k + 1))
        total += term
    ratio = mp.mpf(math.factorial(l + m) // math.factorial(l - m))
    norm = mp.sqrt((2 * l + 1) * ratio / (4 * mp.pi)) / (2 ** m * math.factorial(m))
    return (-1) ** m * norm * mp.sin(theta) ** m * total


def table(lmax, theta):
    return [[definition(l, m, theta) for l in range(m, lmax + 1)]
            for m in range(lmax + 1)]


def reference(c, lmax, tab, phi):
    """High-precision sum of every c_lm Y_lm."""
    total = mp.mpc(0)
    for m in range(-lmax, lmax + 1):
        p = tab[abs(m)]
        s = mp.mpc(mp.fdot([v.real for v in c[m]], p),
                   mp.fdot([v.imag for v in c[m]], p))
        sign = -1 if (m < 0 and m % 2) else 1
        total += sign * s * mp.expj(m * mp.mpf(phi))
    return total


def amplification(c, m, x, seed):
    """Sums A, B, C of the error bound and |S_m|."""
    n = len(c)
    p = forward_list(n, m, x, seed[0] * 2.0 ** seed[1])
    u = backward_list(c, m, x)
    A = sum(abs(c[k] * p[k]) for k in range(n))
    B = sum(abs(coef(m + k + 1, m)[0] * x * u[k + 1] * p[k]) for k in range(n))
    C = sum(abs(coef(m + k + 2, m)[1] * u[k + 2] * p[k]) for k in range(n))
    return A, B, C, abs(p[0] * u[0])


def bounds(c, lmax, theta, phi):
    """First-order worst-case bounds (Clenshaw, explicit) for the whole series."""
    x, start = math.cos(theta), seeds(lmax, math.sin(theta))
    back = forw = 0.0
    for m in range(-lmax, lmax + 1):
        n = abs(m)
        A, B, C, S = amplification(c[m], n, x, start[n])
        # seed, product with seed, phase factor, complex product, outer sum
        common = (5.5 * n + 3 + 1 + n * abs(phi) + 5 + 2 * lmax + 1) * S
        back += A + 7.5 * B + 4.5 * C + common
        forw += (lmax - n + 1) * A + 6.5 * B + 3.5 * C + common
    return back * ROUNDOFF, forw * ROUNDOFF


# The polynomial definition agrees with the Rodrigues formula.
for l in range(7):
    for m in range(l + 1):
        t = 1.2
        xx = math.cos(t)
        d = (Polynomial([-1, 0, 1]) ** l).deriv(l + m)(xx)
        rod = (-1) ** m * math.sin(t) ** m * d / (2 ** l * math.factorial(l))
        rod *= math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - m) / math.factorial(l + m))
        assert abs(rod - float(definition(l, m, t))) < 1e-11

# Small example, order 1, degrees 1 to 4.
c_small, t_small = [4.0, 3.0, 2.0, 1.0], math.pi / 3
x_small = math.cos(t_small)
u_small = backward_list(c_small, 1, x_small)
seed_small = seeds(1, math.sin(t_small))[1]
S_small = sum_clenshaw(c_small, 1, x_small, seed_small)
p_small = [float(definition(l, 1, t_small)) for l in range(1, 5)]
S_direct = sum(ck * pk for ck, pk in zip(c_small, p_small))
assert abs(S_small - S_direct) < 1e-13
print(f"small example: m = 1, L = 4, x = {x_small:.3f}, c_1..c_4 = {c_small}")
print("  a_2, a_3, a_4 =", *[f"{coef(l, 1)[0]:.6f}" for l in (2, 3, 4)])
print("  b_3, b_4 =", *[f"{coef(l, 1)[1]:.6f}" for l in (3, 4)])
print("  u_4, u_3, u_2, u_1 =", *[f"{u_small[k]:.6f}" for k in (3, 2, 1, 0)])
print("  p_1..p_4 from definition =", *[f"{v:.6f}" for v in p_small])
print(f"  S by Clenshaw = {S_small:.8f}, by definition = {S_direct:.8f}")

# Plane wave with a closed-form value.
L, kr = 60, 20.0
theta_k, phi_k, theta_r, phi_r = 0.7, 0.4, 1.1, 2.3
theta_pole = 0.01
tab_k, tab_r, tab_pole = (table(L, t) for t in (theta_k, theta_r, theta_pole))
wave = {}
for m in range(-L, L + 1):
    n = abs(m)
    sign = -1 if (m < 0 and n % 2) else 1
    phase = cmath.exp(-1j * m * phi_k)
    wave[m] = [complex(4 * math.pi * (1, 1j, -1, -1j)[l % 4]
                       * float(spherical_jn(l, kr)) * sign
                       * float(tab_k[n][l - n]) * phase) for l in range(n, L + 1)]
cos_gamma = (math.cos(theta_k) * math.cos(theta_r)
             + math.sin(theta_k) * math.sin(theta_r) * math.cos(phi_r - phi_k))
closed = cmath.exp(1j * kr * cos_gamma)
f_c = evaluate(wave, L, theta_r, phi_r, sum_clenshaw)
f_e = evaluate(wave, L, theta_r, phi_r, sum_explicit)
f_ref = reference(wave, L, tab_r, phi_r)
err_c, err_e = float(abs(f_c - f_ref)), float(abs(f_e - f_ref))
bd_c, bd_e = bounds(wave, L, theta_r, phi_r)
tail = sum((2 * l + 1) * abs(float(spherical_jn(l, kr))) for l in range(L + 1, L + 40))
assert abs(f_c - closed) < 1e-12 and err_c < bd_c and err_e < bd_e
print(f"plane wave: kr = {kr}, L = {L}, number of terms = {(L + 1) ** 2}")
print(f"  k direction (theta, phi) = {theta_k}, {phi_k} rad")
print(f"  r direction (theta, phi) = {theta_r}, {phi_r} rad")
print(f"  cos(angle between k and r) = {cos_gamma:.10f}")
print(f"  Clenshaw value = {f_c.real:.12f} {f_c.imag:+.12f} i")
print(f"  closed form    = {closed.real:.12f} {closed.imag:+.12f} i")
print(f"  |Clenshaw - closed form| = {abs(f_c - closed):.1e}")
print(f"  truncation estimate, next 39 degrees = {tail:.1e}")
print(f"  rounding error: Clenshaw {err_c:.1e}, explicit {err_e:.1e}")
print(f"  worst-case bound: Clenshaw {bd_c:.1e}, explicit {bd_e:.1e}")

# Random coefficients: actual errors, bounds and amplification for order 0.
rng = np.random.default_rng(7)
SETS = 20
samples = []
for _ in range(SETS):
    samples.append({m: (rng.normal(size=L + 1 - abs(m))
                        + 1j * rng.normal(size=L + 1 - abs(m))).tolist()
                    for m in range(-L, L + 1)})
print(f"random coefficients: {SETS} sets, L = {L}, unit variance per part")
amp_zero = {}
for theta, tab in ((theta_r, tab_r), (theta_pole, tab_pole)):
    ec, ee, bc, be, num, den = [], [], [], [], 0.0, 0.0
    for c in samples:
        ref = reference(c, L, tab, phi_r)
        ec.append(float(abs(evaluate(c, L, theta, phi_r, sum_clenshaw) - ref)))
        ee.append(float(abs(evaluate(c, L, theta, phi_r, sum_explicit) - ref)))
        b1, b2 = bounds(c, L, theta, phi_r)
        assert ec[-1] < b1 and ee[-1] < b2
        bc.append(b1)
        be.append(b2)
        A, B, C, S = amplification(c[0], 0, math.cos(theta),
                                   seeds(0, math.sin(theta))[0])
        num, den = num + B + C, den + A
    rms_c, rms_e = (math.sqrt(np.mean(np.square(v))) for v in (ec, ee))
    assert 0.2 < rms_c / rms_e < 5
    amp_zero[theta] = num / den
    print(f"  theta = {theta} rad: rms error Clenshaw {rms_c:.2e}, explicit {rms_e:.2e}")
    print(f"    mean bound Clenshaw {np.mean(bc):.2e}, explicit {np.mean(be):.2e}")
    print(f"    (B + C)/A for m = 0: {num / den:.1f}")
assert amp_zero[theta_pole] > 2 * amp_zero[theta_r]

# The error that each recurrence passes on to S_m equals its sum over residuals.
# Left out: backward, the rounding of the seed and of the product with it;
# forward, the rounding of the products c_l p_l and of their accumulated sum.
print(f"error accounting at theta = {theta_pole} rad, first random set")
x_double, x_true = math.cos(theta_pole), mp.cos(mp.mpf(theta_pole))
start = seeds(L, math.sin(theta_pole))
for m in (0, 5, 30):
    c, p = samples[0][m], tab_pole[m]
    n = len(c)
    u_hat = [mp.mpmathify(v) for v in backward_list(c, m, x_double)]
    eps = [u_hat[k] - (coef_mp(m + k + 1, m)[0] * x_true * u_hat[k + 1]
                       - coef_mp(m + k + 2, m)[1] * u_hat[k + 2] + c[k])
           for k in range(n)]
    actual_b = p[0] * u_hat[0] - sum(c[k] * p[k] for k in range(n))
    from_eps = sum(eps[k] * p[k] for k in range(n))
    assert abs(actual_b - from_eps) < 1e-20 * abs(actual_b)
    p_hat = [mp.mpf(v) for v in
             forward_list(n, m, x_double, start[m][0] * 2.0 ** start[m][1])]
    delta = [p_hat[0] - p[0]]
    for k in range(1, n):
        a, b = coef_mp(m + k, m)
        older = p_hat[k - 2] if k > 1 else 0
        delta.append(p_hat[k] - (a * x_true * p_hat[k - 1] - b * older))
    u_true = backward_list(c, m, x_true, coef_mp)
    actual_f = sum(c[k] * (p_hat[k] - p[k]) for k in range(n))
    from_delta = sum(delta[k] * u_true[k] for k in range(n))
    assert abs(actual_f - from_delta) < 1e-20 * abs(actual_f)
    print(f"  m = {m}: backward recurrence error {float(abs(actual_b)):.3e},"
          f" from residuals {float(abs(from_eps)):.3e}")
    print(f"    forward recurrence error {float(abs(actual_f)):.3e},"
          f" from residuals {float(abs(from_delta)):.3e}")

# Response at the pole: a unit coefficient at degree L gives u_k = G_Lk.
response = backward_list([0.0] * L + [1.0], 0, 1.0)
for k in range(L + 1):
    harmonic = sum(1 / j for j in range(k + 1, L + 1))
    law = math.sqrt((2 * L + 1) / (2 * k + 1)) * (1 + k * harmonic)
    assert abs(response[k] - law) < 1e-10 * law
k_top = max(range(L + 1), key=lambda k: response[k])
print(f"pole response for L = {L}: largest G_Lk = {response[k_top]:.3f} at k = {k_top}")

# Large order near the pole: the seed underflows, the scaled sum survives.
m_big, l_one, l_two, t_big = 300, 6500, 7000, 0.05
c_big = [0.0] * (l_two - m_big + 1)
c_big[l_one - m_big], c_big[-1] = -0.5, 1.0
x_big = math.cos(t_big)
seed_big = seeds(m_big, math.sin(t_big))[m_big]
scaled = sum_clenshaw(c_big, m_big, x_big, seed_big)
plain_forward = sum_explicit(c_big, m_big, x_big, seed_big)
plain_backward = backward_list(c_big, m_big, x_big)[0]
with mp.workdps(300):
    true_big = float(definition(l_two, m_big, t_big)
                     - definition(l_one, m_big, t_big) / 2)
log_seed = math.log10(abs(seed_big[0])) + seed_big[1] * math.log10(2)
assert abs(scaled - true_big) < 1e-9
assert plain_forward == 0.0 and not math.isfinite(plain_backward)
print(f"large order: m = {m_big}, theta = {t_big} rad, c_{l_one} = -0.5, c_{l_two} = 1")
print(f"  log10 |p_m^m| = {log_seed:.2f}")
print(f"  unscaled explicit sum = {plain_forward}, unscaled u_m = {plain_backward}")
print(f"  scaled Clenshaw = {scaled:.10f}, definition = {true_big:.10f}")
print(f"  difference = {abs(scaled - true_big):.1e}")
print("all good")
```

Output:

```
small example: m = 1, L = 4, x = 0.500, c_1..c_4 = [4.0, 3.0, 2.0, 1.0]
  a_2, a_3, a_4 = 2.236068 2.091650 2.049390
  b_3, b_4 = 0.935414 0.979796
  u_4, u_3, u_2, u_1 = 1.000000 3.024695 5.183506 6.965993
  p_1..p_4 from definition = -0.299207 -0.334523 -0.069971 0.256066
  S by Clenshaw = -2.08427174, by definition = -2.08427174
plane wave: kr = 20.0, L = 60, number of terms = 3721
  k direction (theta, phi) = 0.7, 0.4 rad
  r direction (theta, phi) = 1.1, 2.3 rad
  cos(angle between k and r) = 0.1613187114
  Clenshaw value = -0.996408194628 -0.084680042979 i
  closed form    = -0.996408194628 -0.084680042979 i
  |Clenshaw - closed form| = 4.1e-15
  truncation estimate, next 39 degrees = 6.5e-23
  rounding error: Clenshaw 1.9e-16, explicit 5.5e-16
  worst-case bound: Clenshaw 1.7e-13, explicit 2.4e-13
random coefficients: 20 sets, L = 60, unit variance per part
  theta = 1.1 rad: rms error Clenshaw 7.66e-14, explicit 7.45e-14
    mean bound Clenshaw 1.45e-11, explicit 1.84e-11
    (B + C)/A for m = 0: 7.2
  theta = 0.01 rad: rms error Clenshaw 4.03e-13, explicit 2.68e-13
    mean bound Clenshaw 3.51e-11, explicit 3.13e-11
    (B + C)/A for m = 0: 238.9
error accounting at theta = 0.01 rad, first random set
  m = 0: backward recurrence error 2.796e-13, from residuals 2.796e-13
    forward recurrence error 9.680e-14, from residuals 9.680e-14
  m = 5: backward recurrence error 7.725e-19, from residuals 7.725e-19
    forward recurrence error 7.938e-19, from residuals 7.938e-19
  m = 30: backward recurrence error 1.601e-64, from residuals 1.601e-64
    forward recurrence error 7.367e-64, from residuals 7.367e-64
pole response for L = 60: largest G_Lk = 44.562 at k = 9
large order: m = 300, theta = 0.05 rad, c_6500 = -0.5, c_7000 = 1
  log10 |p_m^m| = -390.27
  unscaled explicit sum = 0.0, unscaled u_m = nan
  scaled Clenshaw = -1.2995118833, definition = -1.2995118833
  difference = 9.8e-12
all good
```
